# Why the cosine cutoff keeps forces continuous but lets force constants jump: a numerical check

```python
"""Cosine cutoff f(r) = [cos(pi r/rc)+1]/2 for r <= rc, zero beyond.
Result under test: f and f' vanish at rc, but f'' jumps from pi^2/(2 rc^2)
to 0. Forces stay continuous; the Hessian jumps (inside minus outside) by
(dE/df_ij) pi^2/(2 rc^2) n n^T in the diagonal atom blocks and by the negative
of this in the ij block. n is the bond direction, f_ij the cutoff value of
the crossing pair, E the total energy of a small neural-network potential.
Lengths in nm, energies in eV. Network: two radial descriptors
G_m = sum_j exp(-eta_m r^2) f(r), atomic energy sum_m w_m tanh(G_m/s_m).
"""
import numpy as np
from scipy import constants as const
from scipy.stats import norm

RC = 0.645                       # cutoff radius, nm
ETA = np.array([40.0, 4.0])      # Gaussian exponents, nm^-2
SCALE = np.array([2.0, 10.0])    # descriptor scales in the tanh nodes
A0, E_COH = 0.405, 3.4           # rough values for fcc Al: nm, eV per atom
EXPANSION, DEBYE = 2.5e-5, 400.0  # rough values for Al: 1/K, K
MASS = 26.98 * const.atomic_mass  # kg
TO_GPA = const.e / 1e-27 / 1e9   # eV/nm^3 to GPa
TO_N_PER_M = const.e / 1e-18     # eV/nm^2 to N/m


def cutoff(r):
    return np.where(r < RC, 0.5 * (np.cos(np.pi * r / RC) + 1.0), 0.0)


def one_sided_limits(quantity, step):
    """Linear extrapolation to the crossing from inside and from outside."""
    inside = 2 * quantity(-step) - quantity(-2 * step)
    outside = 2 * quantity(step) - quantity(2 * step)
    return inside, outside


# ---- derivatives of the cutoff from one-sided finite differences ----
curvature = np.pi**2 / (2 * RC**2)
h = 1e-3
f0, f1, f2, f3 = cutoff(RC - h * np.arange(4))
slope_fd = (3 * f0 - 4 * f1 + f2) / (2 * h)
curvature_fd = (2 * f0 - 5 * f1 + 4 * f2 - f3) / h**2
assert abs(slope_fd) < 1e-5
assert abs(curvature_fd / curvature - 1) < 1e-4
assert np.all(cutoff(RC + h * np.arange(1, 4)) == 0)

# ---- fcc crystal: neighbour vectors in units of half the lattice parameter ----
grid = np.arange(-4, 5)
triples = np.array([(i, j, k) for i in grid for j in grid for k in grid
                    if (i + j + k) % 2 == 0 and (i, j, k) != (0, 0, 0)])
odd_plane = triples[:, 2] % 2 == 1


def crystal_descriptors(a, u=0.0):
    """Alternate (002) planes are displaced by +u and -u along z."""
    vectors = triples * a / 2
    vectors[:, 2] -= 2 * u * odd_plane
    r = np.linalg.norm(vectors, axis=1)
    return np.array([np.sum(np.exp(-eta * r**2) * cutoff(r)) for eta in ETA])


def nodes(a):
    return np.tanh(crystal_descriptors(a) / SCALE)


# Output weights: cohesive energy and zero pressure at A0.
dx = 1e-4
node_slope = (nodes(A0 * np.exp(dx)) - nodes(A0 * np.exp(-dx))) / (2 * dx)
WEIGHTS = np.linalg.solve(np.array([nodes(A0), node_slope]),
                          np.array([-E_COH, 0.0]))


def crystal_energy(a, u=0.0):
    return np.tanh(crystal_descriptors(a, u) / SCALE) @ WEIGHTS


def pressure_and_bulk_modulus(a, step=4e-5):
    """From energy differences under uniform strain, x = ln a; eV/nm^3."""
    e_minus, e_mid, e_plus = [crystal_energy(a * np.exp(s))
                              for s in (-step, 0.0, step)]
    e_x = (e_plus - e_minus) / (2 * step)
    e_xx = (e_plus - 2 * e_mid + e_minus) / step**2
    volume = a**3 / 4
    return np.array([-e_x / (3 * volume), (e_xx - 3 * e_x) / (9 * volume)])


def phonon_stiffness(a, u=2e-5):
    """M omega^2 of the longitudinal X phonon, eV/nm^2."""
    return (crystal_energy(a, u) - 2 * crystal_energy(a)
            + crystal_energy(a, -u)) / u**2


# ---- low-symmetry cluster: atoms 0 and 1 sit at distance rc ----
direction = np.array([2.0, 1.0, 2.0]) / 3
cluster = np.array([[0, 0, 0], RC * direction, [0.25, 0.0, 0.15],
                    [0.10, 0.28, 0.20], [0.35, 0.25, 0.15]])
identity = np.eye(len(cluster))


def cluster_energy(pos, angular=False, power=1, extra=0.0):
    """extra is added by hand to the cutoff value of the pair 0-1."""
    diff = pos[None, :, :] - pos[:, None, :]
    r = np.sqrt(np.sum(diff**2, axis=2)) + identity
    f = cutoff(r)**power * (1 - identity)
    f[0, 1] += extra
    f[1, 0] += extra
    g = np.array([np.sum(np.exp(-eta * r**2) * f, axis=1) for eta in ETA]).T
    energy = np.sum(np.tanh(g / SCALE) @ WEIGHTS)
    if angular:
        unit = diff / r[:, :, None]
        cosine = np.einsum('ikx,ilx->ikl', unit, unit)
        damped = np.exp(-ETA[1] * r**2) * f
        triple = (damped[:, :, None] * damped[:, None, :] * damped[None, :, :])
        energy += np.sum(np.tanh(0.5 * np.sum((1 + cosine) * triple,
                                             axis=(1, 2))))
    return energy


def moved(shift):
    pos = cluster.copy()
    pos[1] += shift * direction
    return pos


def hessian_block(shift, first, second, step=1e-5, **options):
    block = np.zeros((3, 3))
    for p in range(3):
        for q in range(3):
            for sp in (1, -1):
                for sq in (1, -1):
                    pos = moved(shift)
                    pos[first, p] += sp * step
                    pos[second, q] += sq * step
                    block[p, q] += sp * sq * cluster_energy(pos, **options)
    return block / (4 * step**2)


def force_on_atom_1(shift, step=1e-5, **options):
    force = np.zeros(3)
    for p in range(3):
        for s in (1, -1):
            pos = moved(shift)
            pos[1, p] += s * step
            force[p] -= s * cluster_energy(pos, **options) / (2 * step)
    return force


projector = np.outer(direction, direction)
cluster_report = []
for angular in (False, True):
    coupling = (cluster_energy(cluster, angular, extra=1e-4)
                - cluster_energy(cluster, angular, extra=-1e-4)) / 2e-4
    if not angular:
        # Both atoms contribute to the coupling for radial descriptors.
        by_hand = 0.0
        for atom in (0, 1):
            r = np.linalg.norm(np.delete(cluster, atom, 0) - cluster[atom], axis=1)
            for w, s, eta in zip(WEIGHTS, SCALE, ETA):
                g = np.sum(np.exp(-eta * r**2) * cutoff(r))
                by_hand += w / s / np.cosh(g / s)**2 * np.exp(-eta * RC**2)
        assert abs(by_hand / coupling - 1) < 1e-5
    f_in, f_out = one_sided_limits(
        lambda t: force_on_atom_1(t, angular=angular), 4e-5)
    assert np.max(np.abs(f_in - f_out)) < 1e-6
    for first, second, sign in ((0, 1, -1), (0, 0, 1), (1, 1, 1)):
        h_in, h_out = one_sided_limits(
            lambda t: hessian_block(t, first, second, angular=angular), 4e-5)
        expected = sign * coupling * curvature * projector
        assert np.max(np.abs(expected)) > 0.05
        assert np.allclose(h_in - h_out, expected, rtol=0, atol=2e-3)
        if first != second:
            measured = direction @ (h_in - h_out) @ direction
            cluster_report.append((measured, -coupling * curvature))
    # Control: the squared cosine removes the jump.
    s_in, s_out = one_sided_limits(
        lambda t: hessian_block(t, 0, 1, angular=angular, power=2), 4e-5)
    assert np.max(np.abs(s_in - s_out)) < 2e-3
squared_jump = direction @ (s_in - s_out) @ direction

# ---- fifth shell of the crystal crosses the cutoff on expansion ----
shell = triples[np.sum(triples**2, axis=1) == 10]
a_cross = 2 * RC / np.sqrt(10)
omega_cell = a_cross**3 / 4
g_cross = crystal_descriptors(a_cross)
network_slope = WEIGHTS / SCALE / np.cosh(g_cross / SCALE)**2
parts = network_slope * np.exp(-ETA * RC**2)
c = np.sum(parts)
pair_jump = 2 * c * curvature
bulk_jump = np.pi**2 * len(shell) * c / (18 * omega_cell)
n_z_squared = np.sum(shell[shell[:, 2] % 2 == 1, 2]**2 / 10)
stiffness_jump = 2 * np.pi**2 * c / RC**2 * n_z_squared

state_in, state_out = one_sided_limits(
    lambda t: pressure_and_bulk_modulus(a_cross * np.exp(t)), 1e-4)
k_in, k_out = one_sided_limits(
    lambda t: phonon_stiffness(a_cross * np.exp(t)), 1e-4)
assert abs(state_in[0] - state_out[0]) < 1e-4
assert abs((state_in[1] - state_out[1]) / bulk_jump - 1) < 2e-3
assert abs((k_in - k_out) / stiffness_jump - 1) < 2e-3
p0, b0 = pressure_and_bulk_modulus(A0)
assert b0 > 0 and min(k_in, k_out) > 0 and abs(p0) < 1e-3
nu_in, nu_out = [np.sqrt(k * TO_N_PER_M / MASS) / (2 * np.pi) / 1e12
                 for k in (k_in, k_out)]

# ---- size of the neglected thermal motion ----
t_cross = 300 + np.log(a_cross / A0) / EXPANSION
u_squared = 3 * const.hbar**2 * t_cross / (MASS * const.k * DEBYE**2)
spread = np.sqrt(2 * u_squared) * 1e9
quantum_correction = (DEBYE / t_cross)**2 / 36
window = 1e-3
share_changed = (norm.cdf(RC * window / spread)
                 - norm.cdf(-RC * window / spread))

print(f"cutoff radius rc = {RC:.3f} nm")
print(f"f'(rc) from inside, numerical = {abs(slope_fd):.1e} nm^-1 (magnitude)")
print(f"f''(rc) inside: numerical {curvature_fd:.3f}, formula {curvature:.3f} nm^-2")
print("f'' outside = 0 (function is identically zero there)")
for d in (0.010, 0.001):
    angle = np.pi * (RC - d) / RC
    print(f"at rc-{d:.3f} nm: f = {float(cutoff(RC - d)):.3e}, "
          f"f' = {-np.pi / (2 * RC) * np.sin(angle):.4f} nm^-1, "
          f"f'' = {-curvature * np.cos(angle):.3f} nm^-2")
for name, (found, formula) in zip(("radial", "radial+angular"), cluster_report):
    print(f"cluster ij Hessian jump, {name}: numerical {found:.3f}, "
          f"formula {formula:.3f} eV/nm^2")
print(f"same, squared cosine: magnitude {abs(squared_jump):.1e} eV/nm^2")
print(f"Gaussian exponents = {ETA[0]:.0f}, {ETA[1]:.0f} nm^-2")
print(f"tanh scales = {SCALE[0]:.0f}, {SCALE[1]:.0f}")
print(f"rough Al inputs: a0 = {A0:.3f} nm, cohesive energy = {E_COH:.1f} eV")
print(f"fitted output weights = {WEIGHTS[0]:.3f}, {WEIGHTS[1]:.3f} eV")
print(f"model bulk modulus at a0 = {b0 * TO_GPA:.1f} GPa")
print(f"fifth shell: {len(shell)} atoms at {A0 * np.sqrt(2.5):.4f} nm for a0")
print(f"crossing lattice parameter = {a_cross:.5f} nm")
print(f"atomic volume at crossing = {omega_cell:.5f} nm^3")
print(f"descriptors at crossing = {g_cross[0]:.4f}, {g_cross[1]:.4f}")
print(f"dE/dG at crossing = {network_slope[0]:.4f}, {network_slope[1]:.4f} eV")
print(f"g(rc) = {np.exp(-ETA[0] * RC**2):.2e}, {np.exp(-ETA[1] * RC**2):.4f}")
print(f"contributions to c = {parts[0]:.2e}, {parts[1]:.5f} eV")
print(f"c = {c:.5f} eV")
print(f"pair force-constant jump (in-out) = {pair_jump:.3f} eV/nm^2 "
      f"= {pair_jump * TO_N_PER_M:.3f} N/m")
print(f"pressure inside, outside = {state_in[0] * TO_GPA:.4f}, "
      f"{state_out[0] * TO_GPA:.4f} GPa")
print(f"bulk modulus inside, outside = {state_in[1] * TO_GPA:.2f}, "
      f"{state_out[1] * TO_GPA:.2f} GPa")
print(f"bulk modulus jump (in-out): numerical "
      f"{(state_in[1] - state_out[1]) * TO_GPA:.3f}, "
      f"formula {bulk_jump * TO_GPA:.3f} GPa")
print(f"sum of n_z^2 over oppositely moving shell atoms = {n_z_squared:.1f}")
print(f"X phonon M omega^2 inside, outside = {k_in:.2f}, {k_out:.2f} eV/nm^2")
print(f"M omega^2 jump (in-out): numerical {k_in - k_out:.3f}, "
      f"formula {stiffness_jump:.3f} eV/nm^2")
print(f"X phonon frequency inside, outside = {nu_in:.3f}, {nu_out:.3f} THz")
print(f"rough inputs: expansion = {EXPANSION:.1e} 1/K, Debye = {DEBYE:.0f} K")
print(f"rough crossing temperature = {t_cross:.0f} K")
print(f"thermal spread of pair distance = {spread:.4f} nm")
print(f"leading quantum correction to mean square = {100 * quantum_correction:.1f} %")
print(f"half-width of expansion window = {100 * window:.1f} % of lattice parameter")
print(f"share of shell changing sides in window = {100 * share_changed:.1f} %")
print("OK")
```

Output:

```
cutoff radius rc = 0.645 nm
f'(rc) from inside, numerical = 7.0e-08 nm^-1 (magnitude)
f''(rc) inside: numerical 11.862, formula 11.862 nm^-2
f'' outside = 0 (function is identically zero there)
at rc-0.010 nm: f = 5.930e-04, f' = -0.1186 nm^-1, f'' = 11.848 nm^-2
at rc-0.001 nm: f = 5.931e-06, f' = -0.0119 nm^-1, f'' = 11.862 nm^-2
cluster ij Hessian jump, radial: numerical 3.587, formula 3.587 eV/nm^2
cluster ij Hessian jump, radial+angular: numerical 2.258, formula 2.258 eV/nm^2
same, squared cosine: magnitude 6.8e-07 eV/nm^2
Gaussian exponents = 40, 4 nm^-2
tanh scales = 2, 10
rough Al inputs: a0 = 0.405 nm, cohesive energy = 3.4 eV
fitted output weights = 11.868, -8.028 eV
model bulk modulus at a0 = 68.5 GPa
fifth shell: 24 atoms at 0.6404 nm for a0
crossing lattice parameter = 0.40793 nm
atomic volume at crossing = 0.01697 nm^3
descriptors at crossing = 0.2531, 7.0794
dE/dG at crossing = 5.8400, -0.5047 eV
g(rc) = 5.93e-08, 0.1894
contributions to c = 3.46e-07, -0.09557 eV
c = -0.09557 eV
pair force-constant jump (in-out) = -2.267 eV/nm^2 = -0.363 N/m
pressure inside, outside = -1.4120, -1.4120 GPa
bulk modulus inside, outside = 62.02, 73.89 GPa
bulk modulus jump (in-out): numerical -11.873, formula -11.873 GPa
sum of n_z^2 over oppositely moving shell atoms = 8.0
X phonon M omega^2 inside, outside = 1055.95, 1092.23 eV/nm^2
M omega^2 jump (in-out): numerical -36.276, formula -36.276 eV/nm^2
X phonon frequency inside, outside = 9.780, 9.947 THz
rough inputs: expansion = 2.5e-05 1/K, Debye = 400 K
rough crossing temperature = 589 K
thermal spread of pair distance = 0.0199 nm
leading quantum correction to mean square = 1.3 %
half-width of expansion window = 0.1 % of lattice parameter
share of shell changing sides in window = 2.6 %
OK
```
